# Reuss X-Ray Elastic Constants of an Untextured Cubic Polycrystal

A diffraction peak gives the spacing of lattice planes along one direction, that of the scattering vector. In a stressed polycrystal, each reflection $hkl$ selects those grains whose plane normals lie along that direction. The grains are elastically anisotropic, so different reflections can report different strains under the same stress. This problem finds that dependence for cubic grains and applies it to a film.

The Reuss assumption is used until part (g): the stress tensor $\boldsymbol\sigma$ is the same in every grain when written in laboratory axes. Tension is positive. The unit vector $\mathbf m$ is the measuring direction, and $\mathbf n=(h,k,l)/\sqrt{h^2+k^2+l^2}$ is the plane normal in the cube axes of a grain. The algebra contains neither $\hbar$ nor the electron mass, so it reads the same in atomic units as in any other consistent set. Numbers are in eV and Å.

## (a) From plane spacing to strain

**A grain deforms slightly. Express the relative change of its plane spacing $d$ through its strain tensor, and find the size of the first neglected term.**

**Solution.** Let a material point $\mathbf x$ move to $F\mathbf x$, with $F=1+\varepsilon+\omega$, where $\varepsilon$ is symmetric and $\omega$ antisymmetric. A family of planes satisfies $\mathbf g\cdot\mathbf x=\text{integer}$, with $|\mathbf g|=1/d$. The same atoms must satisfy this condition after the deformation, so $\mathbf g'=F^{-T}\mathbf g$. To first order $F^{-T}=1-\varepsilon+\omega$, and therefore

$$|\mathbf g'|^2=|\mathbf g|^2\,(1-2\,\mathbf n\cdot\varepsilon\mathbf n),$$

because $\mathbf n\cdot\omega\mathbf n=0$. Taking the power $-1/2$ gives

$$\frac{d'}{d}-1=\mathbf n\cdot\varepsilon\mathbf n\equiv\varepsilon_{nn}.$$

For the next order the rotation must be separated exactly. Write $F=R(1+\varepsilon)$, where $R$ is a rotation matrix and $\varepsilon$ is symmetric; to first order this is the same $\varepsilon$ as before. Since $R$ does not change the length of $\mathbf g'$, $|\mathbf g'|^2/|\mathbf g|^2=\mathbf n\cdot(1+\varepsilon)^{-2}\mathbf n\simeq1-2\varepsilon_{nn}+3(\varepsilon^2)_{nn}$, and

$$\frac{d'}{d}-1\simeq\varepsilon_{nn}-\tfrac32\left[(\varepsilon^2)_{nn}-\varepsilon_{nn}^2\right].$$

The bracket is the squared length of the part of $\varepsilon\mathbf n$ perpendicular to $\mathbf n$. The correction is thus negative or zero, and quadratic in the strain.

## (b) The strain of one cubic grain

**Write $\varepsilon_{nn}$ for a single grain in terms of the stress and the compliances $S_{11},S_{12},S_{44}$.**

**Solution.** Work in the cube axes, with $\varepsilon_{ij}=S_{ijkl}\sigma_{kl}$. Every cubic crystal class has half-turns about the cube axes. A half-turn about axis 1 reverses the sign of indices 2 and 3, so a nonzero component must contain 2 and 3 an even number of times in total. The other half-turns give the same condition for the other pairs. The counts of 1, 2 and 3 therefore share one parity. Since they add to four, they are all even.

The threefold axis along the cube diagonal permutes 1, 2 and 3 cyclically. With the symmetry $S_{ijkl}=S_{klij}$, which follows from the existence of an elastic energy, three constants remain: $S_{1111}=S_{11}$, $S_{1122}=S_{12}$ and $S_{1212}$. The engineering shear strain obeys $2\varepsilon_{12}=S_{44}\sigma_{12}$, while the tensor relation is $\varepsilon_{12}=2S_{1212}\sigma_{12}$. Hence $S_{1212}=S_{44}/4$. No fourfold axis was needed, so the result also covers cubic classes without one, such as that of zinc blende.

With $T=\operatorname{tr}\boldsymbol\sigma$, the components are

$$\varepsilon_{aa}=S_{12}T+(S_{11}-S_{12})\sigma_{aa},\qquad \varepsilon_{ab}=\tfrac12S_{44}\sigma_{ab}\quad(a\ne b),$$

without summation over $a$. Projecting on $\mathbf n$ and using $\sum_a n_a^2=1$,

$$\varepsilon_{nn}=S_{12}T+(S_{11}-S_{12})\sum_a n_a^2\sigma_{aa}+\tfrac12S_{44}\sum_{a\neq b}n_an_b\sigma_{ab}.$$

The last sum is $\sigma_{nn}-\sum_a n_a^2\sigma_{aa}$, where $\sigma_{nn}=\mathbf n\cdot\boldsymbol\sigma\mathbf n$. Collecting terms,

$$\varepsilon_{nn}=S_{12}T+\tfrac12S_{44}\sigma_{nn}+S_0\sum_a n_a^2\sigma_{aa},\qquad S_0=S_{11}-S_{12}-\tfrac12S_{44}.$$

The constant $S_0$ measures the elastic anisotropy. Only the last term refers to the cube axes.

## (c) The average over diffracting grains

**The polycrystal has no texture. Average the strain over all grains that contribute to reflection $hkl$ along $\mathbf m$, and identify the combination of $h,k,l$ that survives.**

**Solution.** Diffraction requires $\mathbf n$ to lie along $\mathbf m$. This leaves one free angle, the rotation $\lambda$ of the grain about $\mathbf m$. Without texture all orientations are equally likely, and this distribution is unchanged when the whole sample is rotated about $\mathbf m$. Such a rotation shifts $\lambda$ by a constant, so $\lambda$ is uniformly distributed. The peak position is taken as the mean over these grains, with equal scattering per unit volume.

In laboratory axes the stress is fixed. Seen from the cube axes, it turns about $\mathbf n$ as $\lambda$ varies. Split it using two unit vectors perpendicular to $\mathbf n$:

- The component $\sigma_{nn}$ does not change.
- The two shear components that link $\mathbf n$ to the perpendicular plane rotate like a vector and average to zero.
- The $2\times2$ block in the perpendicular plane has the fixed trace $T-\sigma_{nn}$. Its traceless part varies as $\cos2\lambda$ and $\sin2\lambda$ and averages to zero.

The mean stress in cube axes is therefore

$$\langle\boldsymbol\sigma\rangle=\sigma_{nn}\,\mathbf n\mathbf n+\tfrac12(T-\sigma_{nn})(1-\mathbf n\mathbf n)=A\,1+B\,\mathbf n\mathbf n,$$

$$A=\tfrac12(T-\sigma_{nn}),\qquad B=\tfrac12(3\sigma_{nn}-T).$$

Since $A+B=\sigma_{nn}$, the sum required in part (b) is

$$\sum_a n_a^2\langle\sigma_{aa}\rangle=A+B\sum_a n_a^4.$$

Squaring $\sum_a n_a^2=1$ gives $\sum_a n_a^4=1-2\Gamma$, with

$$\Gamma=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2=\frac{h^2k^2+k^2l^2+l^2h^2}{(h^2+k^2+l^2)^2}.$$

Hence

$$\sum_a n_a^2\langle\sigma_{aa}\rangle=\sigma_{nn}-2\Gamma B=\Gamma T+(1-3\Gamma)\sigma_{nn}.$$

Insert this in the result of part (b), and note that $\tfrac12S_{44}+S_0=S_{11}-S_{12}$. With $\sigma_{nn}=\mathbf m\cdot\boldsymbol\sigma\mathbf m$,

$$\boxed{\langle\varepsilon\rangle=S_1\operatorname{tr}\boldsymbol\sigma+\tfrac12S_2\,\mathbf m\cdot\boldsymbol\sigma\mathbf m}$$

$$\boxed{S_1=S_{12}+S_0\Gamma,\qquad \tfrac12S_2=S_{11}-S_{12}-3S_0\Gamma}$$

These are the Reuss x-ray elastic constants. The indices enter through $\Gamma$ alone, and linearly. The reason is visible in the derivation: the $\lambda$ average leaves a stress that is axially symmetric about $\mathbf n$, and cubic anisotropy then sees $\mathbf n$ only through $\sum_a n_a^4$.

The uniformity of $\lambda$ can be tested by sampling. Among 400,000 random orientations, 9233 plane normals of type 220 fell within 5° of $\mathbf m$. Under unit uniaxial stress perpendicular to $\mathbf m$, their mean strain was $-0.3063\pm0.0021$ Å³/eV, using the compliances found in part (f). The formula gives $-0.3114$. The finite window accounts for part of the difference: normals tilted by up to $w=0.0873$ rad have a mean squared component $w^2/4=0.0019$ along the stress, which adds $1.6385\times0.0019=0.0031$. The remaining 0.0020 is about one standard error.

## (d) Limits and coincidences

**Find the range of $\Gamma$, the response to hydrostatic stress, and the link to the bulk Reuss constants. Show that reflections unrelated by symmetry can share their constants.**

**Solution.** All terms of $\Gamma$ are non-negative, and $\Gamma=0$ for $h00$. For real $x_a$, $(\sum x_a)^2\ge3(x_1x_2+x_2x_3+x_3x_1)$, since the difference is half the sum of the squared differences. With $x_a=n_a^2$ this gives $\Gamma\le1/3$, reached for $hhh$. At the two ends,

$$\tfrac12S_2(h00)=S_{11}-S_{12},\qquad \tfrac12S_2(hhh)=\tfrac12S_{44}.$$

These are the two independent shear compliances of the cubic crystal. If $S_0=0$ they coincide, and all reflections respond alike.

For hydrostatic stress $\boldsymbol\sigma=p\,1$ the strain is $p(3S_1+\tfrac12S_2)=p(S_{11}+2S_{12})$. Here $\Gamma$ cancels, as it must, because a cubic crystal under hydrostatic stress strains equally in all directions.

The bulk strain along $\mathbf m$ is the mean over all grains, hence over all directions $\mathbf n$ that can lie along $\mathbf m$. On the unit sphere $\langle n_a^4\rangle=\int_0^1u^4\,du=1/5$. Therefore $1-2\langle\Gamma\rangle=3/5$ and $\langle\Gamma\rangle=1/5$. Since the constants are linear in $\Gamma$, setting $\Gamma=1/5$ gives the bulk Reuss values. For an isotropic body with Young modulus $E$ and Poisson ratio $\nu$, they correspond to $S_1=-\nu/E$ and $\tfrac12S_2=(1+\nu)/E$.

Now let $h=k+l$. Then $h^2+k^2+l^2=2(k^2+kl+l^2)$, and

$$h^2(k^2+l^2)+k^2l^2=k^4+2k^3l+3k^2l^2+2kl^3+l^4=(k^2+kl+l^2)^2.$$

So $\Gamma=1/4$ for all these reflections. The families 220, 422 and 642 have equal constants, although no cubic symmetry operation maps their normals onto one another.

Two families can also have the same spacing and different $\Gamma$. For 333 and 511 the values are $1/3$ and $51/729=0.070$. Their peaks overlap, and the measured mean needs the constants weighted by the two intensities.

## (e) What the mean does not show

**For which reflections do all diffracting grains have the same strain, whatever the uniform stress?**

**Solution.** By part (b), the strain varies with $\lambda$ only through $\sum_a n_a^2\sigma_{aa}=D:\boldsymbol\sigma$, with $D=\mathrm{diag}(n_1^2,n_2^2,n_3^2)$. Assume $S_0\neq0$. The sum is independent of $\lambda$ for every stress if and only if $D$ is unchanged by rotations about $\mathbf n$, that is, if $D=\alpha\,1+\beta\,\mathbf n\mathbf n$. The off-diagonal elements of $D$ vanish, so $\beta n_an_b=0$ for $a\ne b$. Either $\beta=0$, which makes all $n_a^2$ equal and gives $hhh$, or a single $n_a$ is nonzero, which gives $h00$. All other reflections have a strain spread for some stress, and this spread broadens the peak.

The spread is not a function of $\Gamma$. Consider an equibiaxial stress $\sigma(1-\mathbf z\mathbf z)$ in a film with normal $\mathbf z$, measured at tilt $\psi$ between $\mathbf m$ and $\mathbf z$. For 220, $\mathbf n=(1,1,0)/\sqrt2$, and the component of $\mathbf z$ along the third cube axis can be written $z_3=\sin\psi\cos\lambda$. Then

$$D:\boldsymbol\sigma=\sigma\left[1-\tfrac12(z_1^2+z_2^2)\right]=\tfrac12\sigma(1+\sin^2\psi\cos^2\lambda).$$

The varying part is $\tfrac14\sigma\sin^2\psi\cos2\lambda$, so the root-mean-square strain deviation is $|S_0\sigma|\sin^2\psi/(4\sqrt2)$. For the film of part (f) at $\psi=45^\circ$ this equals $1.1486\times0.002\times0.5/5.657=0.203\times10^{-3}$. The corresponding value for 422 is $0.389\times10^{-3}$. These two peaks have the same mean strain and different widths.

## (f) A gallium arsenide film

**A polycrystalline GaAs film carries an equibiaxial tension of 0.002 eV/Å³ (320 MPa). Take $C_{11}=0.74$, $C_{12}=0.34$ and $C_{44}=0.37$ eV/Å³, with an unstrained lattice parameter of 5.65 Å. Find the strain as a function of tilt, and the stress error if bulk constants are used.**

**Solution.** The stiffness values are rough ones for GaAs. Inverting Hooke's law separately for hydrostatic stress and for the two kinds of shear gives

$$S_{11}+2S_{12}=\frac1{C_{11}+2C_{12}}=0.7042,\quad S_{11}-S_{12}=\frac1{C_{11}-C_{12}}=2.5000,\quad S_{44}=\frac1{C_{44}}=2.7027$$

in Å³/eV. Thus $S_{11}=1.9014$, $S_{12}=-0.5986$ and $S_0=2.5000-1.3514=1.1486$ Å³/eV. For 111, for example, $S_1=-0.5986+1.1486/3=-0.2157$ Å³/eV.

For the film, $\operatorname{tr}\boldsymbol\sigma=2\sigma$ and $\mathbf m\cdot\boldsymbol\sigma\mathbf m=\sigma\sin^2\psi$, so

$$\langle\varepsilon\rangle=\sigma\left(2S_1+\tfrac12S_2\sin^2\psi\right),\qquad \sin^2\psi_0=-\frac{2S_1}{\tfrac12S_2},$$

where $\psi_0$ is the strain-free tilt. The strain is linear in $\sin^2\psi$, with slope $\sigma\,\tfrac12S_2$.

| $hkl$ | $\Gamma$ | $S_1$ (Å³/eV) | $\tfrac12S_2$ (Å³/eV) | $\psi_0$ |
|---|---|---|---|---|
| 400 | 0 | −0.599 | 2.500 | 43.8° |
| 311 | 0.157 | −0.418 | 1.959 | 40.8° |
| 220, 422 | 0.250 | −0.311 | 1.639 | 38.1° |
| 111 | 0.333 | −0.216 | 1.351 | 34.4° |

In engineering units, $\tfrac12S_2$ is 15.6 TPa⁻¹ for 400 and 8.4 TPa⁻¹ for 111.

At $\psi=0$ the 400 strain is $0.002\times2\times(-0.5986)=-2.394\times10^{-3}$, and the apparent lattice parameter is 5.6365 Å. The 111 strain there is $-0.863\times10^{-3}$. Both describe the contraction normal to a stretched film, in differently oriented grains.

The reflection-dependent part of the strain is $\sigma S_0\Gamma(2-3\sin^2\psi)$. It vanishes at $\sin^2\psi=2/3$, or $\psi=54.7^\circ$, where $\sigma_{nn}=T/3$ and $B=0$. At this tilt the Reuss strain is $\tfrac23\sigma(S_{11}+2S_{12})=0.94\times10^{-3}$ for every reflection.

Suppose the slope is interpreted with the bulk value $\tfrac12S_2=1.8108$ Å³/eV. The 400 slope is $0.002\times2.5=5.000\times10^{-3}$, which would give a stress of $0.00276$ eV/Å³, 38% above the true value. The 111 slope is $2.703\times10^{-3}$ and would give $0.00149$ eV/Å³, 25% below it. Within this model the two reflections would seem to disagree by nearly a factor of two, although every grain has the same stress.

## (g) Where the result fails

**Estimate how far grain interaction, texture and smaller effects move the numbers for this film.**

**Solution.** Uniform stress satisfies force balance at grain boundaries, but differently oriented grains then strain differently and do not fit together. The opposite limit, due to Voigt, gives all grains the same strain and violates force balance instead. All reflections then have the same constants. These follow from the orientation average of the stiffness, obtained as in part (d) with $C_0=C_{11}-C_{12}-2C_{44}$ in place of $S_0$, because $C_{1212}=C_{44}$:

$$\tfrac12S_2^{\rm V}=\frac1{C_{11}-C_{12}-\tfrac35C_0}=\frac1{0.40+0.204}=1.656\ \text{Å}^3/\text{eV}.$$

Relative to Reuss, this changes $\tfrac12S_2$ by −34% for 400, by +23% for 111, and by only +1% for 220. The near agreement for 220 depends on the stiffness values and is not a general property of this reflection. In an untextured sample it makes a stress taken from the 220 slope insensitive to the choice between the two limits. The limits are not bounds on the response of a single reflection, however. For columnar grains that share their in-plane strain and carry no traction on planes parallel to the film (the Vook–Witt model), the 220 strain is not linear in $\sin^2\psi$, and its slope between $\psi=0$ and $45^\circ$ is about $1.52\,\sigma$ in the units above, 7% below the Reuss value and outside both limits. If the arithmetic mean of the limits is adopted for 400, $\tfrac12S_2=2.08$ Å³/eV, and the stress inferred from a given slope is 20% higher than with the Reuss value.

Texture generally makes the distribution of $\lambda$ non-uniform, and the average of part (c) then no longer applies. At fixed uniform stress the results for $h00$ and $hhh$ survive, because by part (e) their strain does not depend on $\lambda$. Other reflections can shift. As an example, let the orientation density vary as

$$1+0.5\,\frac{\Gamma(\mathbf z)-1/5}{1/3-1/5},$$

where $\Gamma(\mathbf z)$ is evaluated for the film normal in cube axes. This is a 111 fibre texture with a peak density 1.5 times random. Grains with 100 along the film normal are reduced to a quarter of their random density. At $\psi=45^\circ$, with stress held fixed, the 220 strain rises by $0.091\times10^{-3}$ and the 422 strain by $0.0425\times10^{-3}$. Both started at $0.393\times10^{-3}$, so the shifts are 23% and 11% of a strain that is small because this tilt is near $\psi_0$. At $\psi=0$ the 220 strain does not depend on $\lambda$, by part (e), so this texture does not shift it there. A 220 slope taken between $\psi=0$ and $45^\circ$, where $\sin^2\psi$ changes by $1/2$, therefore rises by $2\times0.091\times10^{-3}=0.18\times10^{-3}$, which is 6% of its untextured value $3.28\times10^{-3}$. The equality of 220 and 422 is lost, so $\Gamma$ alone no longer labels the response. Doubling the number of $\lambda$ points left the 220 value unchanged at the printed precision.

The remaining effects are smaller or can be separated:

- **Finite strain.** For 311 at 45°, the mean spacing change from the deformed reciprocal vectors differs from the linear result by $-0.0045\times10^{-3}$. Halving the stress reduces the difference by a factor of 3.999. The sign and the scaling agree with part (a).
- **Elastic nonlinearity.** If $C_{11}$ changes with pressure at a rough rate of 5, its relative change under a pressure as large as the film stress is about $5\times0.002/0.74=1.4\%$. The film stress is not hydrostatic, so this gives only the order of magnitude; a proper value needs the third-order elastic constants.
- **Temperature.** With a rough expansion coefficient of $6\times10^{-6}$ K⁻¹, a 10 K offset adds a strain of $0.06\times10^{-3}$. At fixed stress a constant offset leaves the slope unchanged, but a drift during the tilt series does not. On a substrate with a different expansion coefficient the film stress itself also changes. For a mismatch of $3\times10^{-6}$ K⁻¹ and 10 K, the bulk Reuss constants give a change of $3\times10^{-5}/1.073=2.8\times10^{-5}$ eV/Å³, or 1.4% of the film stress.
- **Reference lattice parameter.** An error of 0.001 Å changes all strains by about $0.18\times10^{-3}$. This is 14% of the 220 strain at $\psi=0$, so a stress found from that single tilt suffers directly. The slope is almost unaffected.

For a real polycrystalline GaAs film near room temperature, the stiffnesses used here are of the right size, and a stress of a few hundred MPa is a plausible level for a film held by a foreign substrate. A deposited film can have texture and elongated grains, so the assumptions of random orientation and uniform stress are the first to be questioned. The estimates above put the resulting uncertainty at tens of per cent for the 400 slope, mainly from grain interaction. For a 220 slope measured between $\psi=0$ and $45^\circ$ it is several per cent, provided that the texture resembles the example. That texture raises the slope by 6% at uniform stress but lowers it by about 5% at uniform strain, so the two limits no longer agree for 220, and columnar grains without texture lower it by about 7%. Other tilt ranges can respond differently to texture. The full set of values is in the numerical output.

## Numbers as computed

```
C11, C12, C44 (rough GaAs) = 0.74, 0.34, 0.37 eV/A^3
film stress = 0.002 eV/A^3 = 320 MPa
unstrained lattice parameter (rough) = 5.65 A
S11 = 1.9014, S12 = -0.5986, S44 = 2.7027 A^3/eV
S0 = 1.1486 A^3/eV; anisotropy 2C44/(C11-C12) = 1.850
S11 + 2 S12 = 0.7042 A^3/eV
hkl: Gamma | S1, halfS2 in A^3/eV | S1, halfS2 in 1/TPa
111: 0.3333 | -0.2157, 1.3514 | -1.35, 8.43
400: 0.0000 | -0.5986, 2.5000 | -3.74, 15.60
220: 0.2500 | -0.3114, 1.6385 | -1.94, 10.23
422: 0.2500 | -0.3114, 1.6385 | -1.94, 10.23
311: 0.1570 | -0.4182, 1.9589 | -2.61, 12.23
331: 0.2742 | -0.2836, 1.5550 | -1.77, 9.71
bulk Reuss (Gamma=1/5): S1 -0.3689, halfS2 1.8108 A^3/eV
film strains in 1e-3: psi=0, psi=45 deg | strain-free psi | lambda rms at 45
111: -0.863, 0.489 | 34.4 deg | 0.000
400: -2.394, 0.106 | 43.8 deg | 0.000
220: -1.246, 0.393 | 38.1 deg | 0.203
422: -1.246, 0.393 | 38.1 deg | 0.389
311: -1.673, 0.286 | 40.8 deg | 0.459
331: -1.134, 0.421 | 37.2 deg | 0.223
400 lattice parameter, psi=0: 5.6365 A
400 lattice parameter, psi=45 deg: 5.6506 A
400 slope d(strain)/d(sin^2 psi) = 5.000e-3
400 stress if bulk constants are used = 0.00276 eV/A^3 (+38.1 %)
111 slope d(strain)/d(sin^2 psi) = 2.703e-3
111 stress if bulk constants are used = 0.00149 eV/A^3 (-25.4 %)
random-grain test, 220, unit uniaxial stress, 9233 hits:
  sampled -0.3063 +- 0.0021, formula -0.3114 A^3/eV
neglected effects:
Voigt limit: S1 -0.3171, halfS2 1.6556 A^3/eV
  Voigt/Reuss change of halfS2, 400: -33.8 %
  Voigt/Reuss change of halfS2, 220: +1.0 %
  Voigt/Reuss change of halfS2, 111: +22.5 %
111 fibre texture, peak density 1.5 x random, psi=45 deg:
  strain shift 220: +0.0911e-3, 422: +0.0425e-3
  shift on doubling the lambda mesh: 0e+00
finite-strain error, 311, psi=45 deg: -0.0045e-3
  error ratio, full to half stress: 3.999
elastic nonlinearity (rough dC11/dp=5): 1.4 %
10 K drift (rough expansion 6e-06 1/K): strain 0.060e-3
lattice parameter error 0.001 A: strain 0.177e-3
```
